# Line-width roughness and the confinement level of a hard-wall channel: a program that tests the result

```python
"""Width sensitivity of the lowest level in a hard-wall channel.
Result under test: E1 = pi^2 hbar^2/(2 m W^2), and a width change dW
shifts it to first order by -2 E1 dW/W (about 16 meV in magnitude for
m = 0.19 electron masses, W = 5 nm, |dW| = 0.5 nm).
W: channel width (nm); m: mass in electron masses; energies in eV.
For random widths, sigma is the rms fluctuation of the full width.
Silicon and oxide parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

# hbar^2/(2 m0) in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
MASS, WIDTH, SIGMA = 0.19, 5.0, 0.5
GRID = 0.005


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


def level(width, mass=MASS):
    return KIN * np.pi**2 / (mass * width**2)


def grid_level(width, spacing=GRID, field=0.0):
    """Finite-difference ground level and the squared-slope wall forces.
    The potential energy is field*(y - width/2), field in eV/nm."""
    count = round(width / spacing) - 1
    y = spacing * np.arange(1, count + 1)
    hop = KIN / (MASS * spacing**2)
    diagonal = 2 * hop + field * (y - width / 2)
    energy, vector = eigh_tridiagonal(
        diagonal, -hop * np.ones(count - 1), select="i", select_range=(0, 0))
    psi = vector[:, 0] / np.sqrt(spacing * np.sum(vector[:, 0]**2))
    left = KIN / MASS * (psi[0] / spacing)**2
    right = KIN / MASS * (psi[-1] / spacing)**2
    return energy[0], left, right


# Level, slope and finite shifts from direct diagonalization
E1 = level(WIDTH)
slope = 2 * E1 / WIDTH
first_order = slope * SIGMA
E_grid, left_force, right_force = grid_level(WIDTH)
E_coarse = grid_level(WIDTH, 2 * GRID)[0]
step = 0.02
slope_grid = -(grid_level(WIDTH + step)[0]
               - grid_level(WIDTH - step)[0]) / (2 * step)
assert abs(E_grid / E1 - 1) < 1e-5
assert abs(slope_grid / slope - 1) < 2e-4
assert abs(right_force / slope_grid - 1) < 2e-4
assert abs(left_force / slope_grid - 1) < 2e-4
assert abs(first_order - 0.016) < 0.0005
narrow = grid_level(WIDTH - SIGMA)[0] - E_grid
wide = grid_level(WIDTH + SIGMA)[0] - E_grid
assert abs(narrow - (level(WIDTH - SIGMA) - E1)) < 1e-6
assert abs(wide - (level(WIDTH + SIGMA) - E1)) < 1e-6
half_narrow = grid_level(WIDTH - SIGMA / 2)[0] - E_grid
remainder_ratio = (narrow - first_order) / (half_narrow - first_order / 2)
assert 3.5 < remainder_ratio < 5.0  # quadratic remainder plus cubic part

print("Hard-wall channel")
show("Channel width", WIDTH, "nm", 1)
show("Confinement mass", MASS, "m0", 2)
show("Rms width fluctuation", SIGMA, "nm", 1)
show("hbar^2/(2 m0)", KIN, "eV nm^2", 5)
show("Lowest level, formula", 1e3 * E1, "meV")
show("Lowest level, diagonalization", 1e3 * E_grid, "meV")
show("Level change on halving grid", 1e3 * (E_grid - E_coarse), "meV", 6)
show("Slope magnitude, formula", 1e3 * slope, "meV/nm")
show("Slope magnitude, diagonalization", 1e3 * slope_grid, "meV/nm")
show("Slope magnitude, wall force", 1e3 * right_force, "meV/nm")
show("First-order shift magnitude", 1e3 * first_order, "meV")
show("Full shift, 0.5 nm narrower", 1e3 * narrow, "meV")
show("Full shift, 0.5 nm wider", 1e3 * wide, "meV")
show("Remainder ratio, full to half step", remainder_ratio, "(no unit)")


# Statistics over two independent edges, each uniformly distributed
def edge_statistics(sigma_width):
    nodes, weights = np.polynomial.legendre.leggauss(40)
    reach = np.sqrt(3) * sigma_width / np.sqrt(2)
    widths = WIDTH + reach * (nodes[:, None] - nodes[None, :])
    probability = np.outer(weights, weights) / 4
    shift = level(widths) - E1
    mean = np.sum(probability * shift)
    rms = np.sqrt(np.sum(probability * (shift - mean)**2))
    return mean, rms


mean_small, rms_small = edge_statistics(0.05)
assert abs(rms_small / (slope * 0.05) - 1) < 2e-3
assert abs(mean_small / (3 * E1 * (0.05 / WIDTH)**2) - 1) < 2e-3
mean_full, rms_full = edge_statistics(SIGMA)
mean_second = 3 * E1 * (SIGMA / WIDTH)**2
print("Random width, two independent bounded edges")
show("Mean shift, quadrature", 1e3 * mean_full, "meV")
show("Mean shift, second order", 1e3 * mean_second, "meV")
show("Rms level spread, quadrature", 1e3 * rms_full, "meV")
show("First-order rms if 0.5 nm is three sigma",
     1e3 * first_order / 3, "meV")
show("First-order rms if 0.5 nm is rms per edge",
     1e3 * first_order * np.sqrt(2), "meV")

# Finite barrier with continuous psi and psi'/mass
BARRIER, OXIDE_MASS = 3.1, 0.5


def barrier_level(width):
    def mismatch(energy):
        k = np.sqrt(MASS * energy / KIN)
        decay = np.sqrt(OXIDE_MASS * (BARRIER - energy) / KIN)
        return (k / MASS * np.sin(k * width / 2)
                - decay / OXIDE_MASS * np.cos(k * width / 2))
    return brentq(mismatch, 1e-8, level(width), xtol=1e-14)


def barrier_grid_level(width, spacing=GRID, buffer=2.0):
    inside, outside = round(width / spacing), round(buffer / spacing)
    cell = np.arange(inside + 2 * outside)
    in_well = (cell >= outside) & (cell < outside + inside)
    inverse_mass = np.where(in_well, 1 / MASS, 1 / OXIDE_MASS)
    potential = np.where(in_well, 0.0, BARRIER)
    scale = KIN / spacing**2
    diagonal = (scale * (inverse_mass[:-1] + inverse_mass[1:])
                + (potential[:-1] + potential[1:]) / 2)
    return eigh_tridiagonal(diagonal, -scale * inverse_mass[1:-1],
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


E_barrier = barrier_level(WIDTH)
E_barrier_grid = barrier_grid_level(WIDTH)
assert abs(E_barrier - E_barrier_grid) < 5e-5
barrier_slope = (barrier_level(WIDTH - step)
                 - barrier_level(WIDTH + step)) / (2 * step)
barrier_slope_grid = (barrier_grid_level(WIDTH - step)
                      - barrier_grid_level(WIDTH + step)) / (2 * step)
assert abs(barrier_slope / barrier_slope_grid - 1) < 2e-3
assert E_barrier < E1 and barrier_slope < slope
print("Neglected effects, one at a time")
show("Oxide barrier", BARRIER, "eV", 1)
show("Oxide mass", OXIDE_MASS, "m0", 1)
show("Level with finite barrier", 1e3 * E_barrier, "meV")
show("First-order shift with finite barrier",
     1e3 * barrier_slope * SIGMA, "meV")

# Nonparabolic band: E(1 + ALPHA E) equals the parabolic energy
ALPHA = 0.5


def nonparabolic_level(width):
    return brentq(lambda e: e * (1 + ALPHA * e) - level(width),
                  0, level(width), xtol=1e-14)


E_nonpar = nonparabolic_level(WIDTH)
nonpar_slope = slope / (1 + 2 * ALPHA * E_nonpar)
nonpar_numeric = (nonparabolic_level(WIDTH - step)
                  - nonparabolic_level(WIDTH + step)) / (2 * step)
assert abs(nonpar_slope / nonpar_numeric - 1) < 2e-4
show("Nonparabolicity", ALPHA, "1/eV", 1)
show("Level with nonparabolicity", 1e3 * E_nonpar, "meV")
show("First-order shift with nonparabolicity",
     1e3 * nonpar_slope * SIGMA, "meV")

# Uniform transverse field; the force pushes the electron to the left.
# The wall shifts hold the potential fixed in space while a wall moves;
# a gate that follows the sidewall is not modeled.
FIELD_MV_CM = 0.3
force = FIELD_MV_CM * 0.1  # eV/nm
E_field, field_left, field_right = grid_level(WIDTH, field=force)
symmetric_slope = (grid_level(WIDTH - step, field=force)[0]
                   - grid_level(WIDTH + step, field=force)[0]) / (2 * step)
assert abs((field_left - field_right) / force - 1) < 1e-3
assert abs(symmetric_slope / ((field_left + field_right) / 2) - 1) < 1e-3
show("Transverse field", FIELD_MV_CM, "MV/cm", 1)
show("Level in field, zero at midchannel", 1e3 * E_field, "meV")
show("Field: shift, both walls share 0.5 nm",
     1e3 * symmetric_slope * SIGMA, "meV")
show("Field: shift, only near wall moves 0.5 nm",
     1e3 * field_left * SIGMA, "meV")
show("Field: shift, only far wall moves 0.5 nm",
     1e3 * field_right * SIGMA, "meV")

# Silicon valley masses along the wall normal. "Lowest" counts the width
# confinement alone; a small line height can change the valley order.
LONG_MASS = 0.916
inverse_tensor = np.diag([1 / LONG_MASS, 1 / MASS, 1 / MASS])
normal_100 = np.array([1.0, 0.0, 0.0])
normal_110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
for name, normal in (("(100)", normal_100), ("(110)", normal_110)):
    valley_mass = 1 / (normal @ inverse_tensor @ normal)
    valley_energy = level(WIDTH, valley_mass)
    assert valley_energy < E1
    show(f"Lowest-valley mass, {name} walls", valley_mass, "m0")
    show(f"Lowest-valley level, {name} walls", 1e3 * valley_energy, "meV")
    show(f"Lowest-valley shift, {name} walls",
         1e3 * 2 * valley_energy * SIGMA / WIDTH, "meV")


# Strip with sinusoidal width: full two-dimensional and local-level models
def rough_strip(period, transverse=3, harmonics=20):
    points = 160
    x = (np.arange(points) + 0.5) * period / points
    q = 2 * np.pi / period
    amplitude = np.sqrt(2) * SIGMA
    width = WIDTH + amplitude * np.cos(q * x)
    width_slope = -amplitude * q * np.sin(q * x)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    u, du = nodes / 2, weights / 2  # u is y/width, from -1/2 to 1/2
    measure = (width[:, None] * du[None, :]).ravel() / points
    values, along, across = [], [], []
    for j in range(transverse):
        p = (2 * j + 1) * np.pi
        shape, shape_slope = np.cos(p * u), -p * np.sin(p * u)
        for n in range(harmonics):
            wave = np.cos(n * q * x)
            wave_slope = -n * q * np.sin(n * q * x)
            values.append(np.outer(wave, shape).ravel())
            along.append((np.outer(wave_slope, shape)
                          - np.outer(wave * width_slope / width,
                                     u * shape_slope)).ravel())
            across.append(np.outer(wave / width, shape_slope).ravel())
    values, along, across = map(np.array, (values, along, across))
    overlap = (values * measure) @ values.T
    energy = KIN / MASS * ((along * measure) @ along.T
                           + (across * measure) @ across.T)
    full = eigh(energy, overlap, eigvals_only=True)[0]
    waves = np.array([np.cos(n * q * x) for n in range(harmonics)])
    slopes = np.array([-n * q * np.sin(n * q * x)
                       for n in range(harmonics)])
    local_energy = (KIN / MASS * slopes @ slopes.T
                    + (waves * level(width)) @ waves.T) / points
    local = eigh(local_energy, waves @ waves.T / points,
                 eigvals_only=True)[0]
    return full, local


full_short, local_short = rough_strip(20.0)
full_long, local_long = rough_strip(200.0)
full_check = rough_strip(20.0, transverse=4, harmonics=24)[0]
lowest_local = level(WIDTH + np.sqrt(2) * SIGMA)
assert abs(full_long - local_long) < 5e-5
assert full_short > local_short - 1e-6
assert full_long > local_long - 1e-6
assert abs(full_short - full_check) < 5e-5
assert lowest_local < full_long < full_short
show("Local level shift at widest point",
     1e3 * (lowest_local - E1), "meV")
show("Strip ground shift, 20 nm period, 2D",
     1e3 * (full_short - E1), "meV")
show("Strip ground shift, 20 nm period, local model",
     1e3 * (local_short - E1), "meV")
show("Strip ground shift, 200 nm period, 2D",
     1e3 * (full_long - E1), "meV")
show("Strip ground shift, 200 nm period, local model",
     1e3 * (local_long - E1), "meV")
show("2D basis-enlargement change, 20 nm period",
     1e3 * (full_check - full_short), "meV", 6)

thermal = const.k * 300 / const.e
show("Thermal energy at 300 K", 1e3 * thermal, "meV")
show("First-order shift over thermal energy",
     first_order / thermal, "(no unit)")
show("Boltzmann factor for that shift",
     np.exp(first_order / thermal), "(no unit)")
print("all tests passed")
```

It prints:

```
Hard-wall channel
Channel width: 5.0 nm
Confinement mass: 0.19 m0
Rms width fluctuation: 0.5 nm
hbar^2/(2 m0): 0.03810 eV nm^2
Lowest level, formula: 79.164 meV
Lowest level, diagonalization: 79.164 meV
Level change on halving grid: 0.000195 meV
Slope magnitude, formula: 31.666 meV/nm
Slope magnitude, diagonalization: 31.667 meV/nm
Slope magnitude, wall force: 31.666 meV/nm
First-order shift magnitude: 15.833 meV
Full shift, 0.5 nm narrower: 18.569 meV
Full shift, 0.5 nm wider: -13.739 meV
Remainder ratio, full to half step: 4.303 (no unit)
Random width, two independent bounded edges
Mean shift, quadrature: 2.474 meV
Mean shift, second order: 2.375 meV
Rms level spread, quadrature: 16.906 meV
First-order rms if 0.5 nm is three sigma: 5.278 meV
First-order rms if 0.5 nm is rms per edge: 22.391 meV
Neglected effects, one at a time
Oxide barrier: 3.1 eV
Oxide mass: 0.5 m0
Level with finite barrier: 58.440 meV
First-order shift with finite barrier: 10.062 meV
Nonparabolicity: 0.5 1/eV
Level with nonparabolicity: 76.257 meV
First-order shift with nonparabolicity: 14.711 meV
Transverse field: 0.3 MV/cm
Level in field, zero at midchannel: 76.108 meV
Field: shift, both walls share 0.5 nm: 17.043 meV
Field: shift, only near wall moves 0.5 nm: 24.543 meV
Field: shift, only far wall moves 0.5 nm: 9.543 meV
Lowest-valley mass, (100) walls: 0.916 m0
Lowest-valley level, (100) walls: 16.421 meV
Lowest-valley shift, (100) walls: 3.284 meV
Lowest-valley mass, (110) walls: 0.315 m0
Lowest-valley level, (110) walls: 47.792 meV
Lowest-valley shift, (110) walls: 9.558 meV
Local level shift at widest point: -18.402 meV
Strip ground shift, 20 nm period, 2D: -6.506 meV
Strip ground shift, 20 nm period, local model: -6.659 meV
Strip ground shift, 200 nm period, 2D: -17.180 meV
Strip ground shift, 200 nm period, local model: -17.180 meV
2D basis-enlargement change, 20 nm period: -0.000128 meV
Thermal energy at 300 K: 25.852 meV
First-order shift over thermal energy: 0.612 (no unit)
Boltzmann factor for that shift: 1.845 (no unit)
all tests passed
```
